# Gradients and quasi-Newton steps in redundant internal coordinates: verification in Python

```python
# Redundant internal coordinates q(x), Wilson matrix B = dq/dx, G = B B^T, Gm = Moore-Penrose inverse.
# Tested: g = Gm B g_x is the minimum-norm solution of B^T g = g_x; P = G Gm projects on range B;
# dq = -[P H P + alpha(1-P)]^-1 P g minimizes the quadratic model over realizable steps;
# back-transformation x <- x + Bp (q_t - q), Bp = B^T Gm; Hq = Bp^T (Hx - K(g)) Bp, K(w) = sum_i w_i d2q_i/dx2.
# Et(q): energy written in redundant q, gt = dEt/dq; f(q)=0 redundancy, n = grad f/|grad f|; Pi = Bp B.
# Hartree atomic units, angles in rad. Cartesian derivatives of E come from finite differences.
import numpy as np
from scipy import constants as sc
from scipy.optimize import root, least_squares
norm, solve = np.linalg.norm, np.linalg.solve

def jac(fun, x, h=1e-3):
    cols = []
    for i in range(len(x)):
        e = np.zeros(len(x)); e[i] = h
        cols.append((8*(fun(x+e)-fun(x-e)) - (fun(x+2*e)-fun(x-2*e)))/(12*h))
    return np.stack([np.asarray(c) for c in cols], axis=-1)

def qval(x, co):
    X = x.reshape(-1, 3); out = []
    for c in co:
        if len(c) == 2:
            out.append(norm(X[c[0]]-X[c[1]]))
        else:
            u, v = X[c[0]]-X[c[1]], X[c[2]]-X[c[1]]
            out.append(np.arccos(u@v/norm(u)/norm(v)))
    return np.array(out)

def bmat(x, co):
    X = x.reshape(-1, 3); B = np.zeros((len(co),)+X.shape)
    for i, c in enumerate(co):
        u = X[c[0]]-X[c[1]]; ru = norm(u); u = u/ru
        if len(c) == 2:
            B[i, c[0]], B[i, c[1]] = u, -u
        else:
            v = X[c[2]]-X[c[1]]; rv = norm(v); v = v/rv
            cs = u@v; sn = np.sqrt(1-cs*cs)
            B[i, c[0]] = (cs*u-v)/(ru*sn); B[i, c[2]] = (cs*v-u)/(rv*sn)
            B[i, c[1]] = -B[i, c[0]]-B[i, c[2]]
    return B.reshape(len(co), -1)

def ginv(G):
    w, U = np.linalg.eigh(G); k = w > 1e-10*w.max()
    return (U[:, k]/w[k])@U[:, k].T

def tools(B):
    G = B@B.T; Gm = ginv(G)
    return G, Gm, G@Gm, B.T@Gm

def pstep(P, H, g, alpha=1000.0):
    return -solve(P@H@P+alpha*(np.eye(len(g))-P), P@g)

def internal_projector(x):
    X = x.reshape(-1, 3); E = np.eye(3)
    R = [np.tile(e, len(X)) for e in E]+[np.cross(e, X).ravel() for e in E]
    Q = np.linalg.qr(np.array(R).T)[0]
    return np.eye(len(x))-Q@Q.T

def close(a, b, tol):
    assert np.max(np.abs(np.asarray(a)-np.asarray(b))) < tol

def general_checks(x, co, Et, gt_fun, constraints, H, masses):
    m = len(co); q = qval(x, co); B = bmat(x, co); G, Gm, P, Bp = tools(B)
    close(B, jac(lambda y: qval(y, co), x), 1e-9)
    close(Bp, np.linalg.pinv(B, rcond=1e-8), 1e-9)
    close(np.trace(P), len(x)-6, 1e-9)
    close(Bp@B, internal_projector(x), 1e-9)
    N = jac(constraints, q).T
    close(P, np.eye(m)-N@solve(N.T@N, N.T), 1e-8)
    gx = jac(lambda y: Et(qval(y, co)), x); g = Gm@B@gx; gt = gt_fun(q)
    close(B.T@g, gx, 1e-9)
    close(g, gt-N@np.linalg.lstsq(N, gt, rcond=None)[0], 1e-8)   # shortest member of gt + N lambda
    assert norm(g-gt) > 1e-3 and norm(g) < norm(gt)
    close(solve(G+1e-8*np.eye(m), B@gx), g, 1e-5)                # Tikhonov limit, bias ~ 1e-8/eigenvalue
    r = N.shape[1]
    kkt = solve(np.block([[H, N], [N.T, np.zeros((r, r))]]), np.r_[-gt, np.zeros(r)])[:m]
    for alpha in (1e-2, 1.0, 1e3, -5.0):
        close(pstep(P, H, g, alpha), kkt, 1e-7)
    dq = pstep(P, H, g); free = -solve(H, g); alt = P@free
    model = lambda s: g@s+0.5*s@H@s
    assert norm(free-alt) > 1e-3 and model(alt) > model(dq)+1e-6 and -g@alt > -g@dq
    u = np.diag(np.repeat(1/masses, 3)); Gu = B@u@B.T; Gum = ginv(Gu)
    close(Gum@B@u@gx, g, 1e-8); close(Gu@Gum, P, 1e-8)
    diff = u@B.T@Gum@dq-Bp@dq
    close(internal_projector(x)@diff, 0, 1e-8); assert norm(diff) > 1e-3
    W = np.diag([1.0 if len(c) == 2 else 2.0 for c in co]); Wi = np.linalg.inv(W)
    _, Gm2, P2, _ = tools(W@B); g2 = Gm2@W@B@gx
    close(pstep(P2, Wi@H@Wi, g2), W@dq, 1e-7); assert norm(W@g2-g) > 1e-4
    bfgs = lambda M, s, y: M-np.outer(M@s, M@s)/(s@M@s)+np.outer(y, y)/(y@s)
    y = P@(dq*np.arange(1, m+1))
    close(P@bfgs(H, dq, y)@P, bfgs(P@H@P, dq, y), 1e-9)

# five atoms: 4 bonds, 6 angles, 6 nonbonded distances; 6 cosine laws and one Gram determinant
rng = np.random.default_rng(1)
X5 = np.array([[0, 0, 0], [1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])*1.2+0.15*rng.normal(size=(5, 3))
pairs = [(i, j) for i in range(1, 5) for j in range(i+1, 5)]
co5 = [(i, 0) for i in range(1, 5)]+[(i, 0, j) for i, j in pairs]+pairs
def con5(q):
    C = np.eye(4); out = []
    for k, (i, j) in enumerate(pairs):
        C[i-1, j-1] = C[j-1, i-1] = np.cos(q[4+k])
        out.append(q[10+k]**2-q[i-1]**2-q[j-1]**2+2*q[i-1]*q[j-1]*np.cos(q[4+k]))
    return np.array(out+[np.linalg.det(C)])
c5 = 0.1*rng.normal(size=16); M = rng.normal(size=(16, 16))
general_checks(X5.ravel(), co5, lambda q: c5@np.sin(q), lambda q: c5*np.cos(q), con5,
               0.2*np.eye(16)+0.02*M@M.T, np.array([12., 1., 2., 19., 35.]))

# bent triatomic model, q = (r1, r2, r3, theta)
D, a, r0, A, rho, kth, th0 = 0.15, 1.0, 2.0, 1.0, 0.8, 0.15, 1.75
co = [(0, 1), (2, 1), (0, 2), (0, 1, 2)]
ex = lambda q: np.exp(-a*(q[:2]-r0))
Et = lambda q: D*np.sum((1-ex(q))**2)+A*np.exp(-q[2]/rho)+0.5*kth*(q[3]-th0)**2
gt_fun = lambda q: np.r_[2*D*a*(1-ex(q))*ex(q), -A/rho*np.exp(-q[2]/rho), kth*(q[3]-th0)]
Ht_fun = lambda q: np.diag(np.r_[2*D*a*a*(2*ex(q)**2-ex(q)), A/rho**2*np.exp(-q[2]/rho), kth])
f = lambda q: q[2]**2-q[0]**2-q[1]**2+2*q[0]*q[1]*np.cos(q[3])
df = lambda q: np.array([-2*q[0]+2*q[1]*np.cos(q[3]), -2*q[1]+2*q[0]*np.cos(q[3]), 2*q[2], -2*q[0]*q[1]*np.sin(q[3])])
qz = lambda z: np.array([z[0], z[1], np.sqrt(z[0]**2+z[1]**2-2*z[0]*z[1]*np.cos(z[2])), z[2]])
E = lambda y: Et(qval(y, co))
gcart = lambda y: jac(E, y)
def gint(y):
    return tools(bmat(y, co))[3].T@gcart(y)
def Kmat(y, w):
    return np.einsum('i,ijk->jk', w, jac(lambda t: bmat(t, co), y))
gnmap = lambda y, qt: y+tools(bmat(y, co))[3]@(qt-qval(y, co))
def back(y, qt):
    log = []
    for _ in range(60):
        yn = gnmap(y, qt); log.append(norm(yn-y)); y = yn
        if log[-1] < 1e-13: break
    return y, log

z0 = np.array([2.2, 1.9, 1.6]); H0 = np.diag([0.3, 0.3, 0.05, 0.15])
x0 = np.array([z0[0], 0, 0, 0, 0, 0, z0[1]*np.cos(z0[2]), z0[1]*np.sin(z0[2]), 0])
general_checks(x0, co, Et, gt_fun, lambda q: np.array([f(q)]), H0, np.array([1., 16., 2.]))
q0 = qval(x0, co); B = bmat(x0, co); G, Gm, P, Bp = tools(B); Pi = internal_projector(x0)
gx = gcart(x0); g = Gm@B@gx; gt = gt_fun(q0); n = df(q0)/norm(df(q0)); f2 = jac(df, q0)
# block generalized inverse: gradient in the subset (r1, r2, theta), oblique projector
S = np.eye(4)[:, [0, 1, 3]]; Gg = S@solve(S.T@G@S, S.T); gsub = Gg@B@gx
close(G@Gg@G, G, 1e-10); close(gsub, S@jac(lambda z: Et(qz(z)), z0), 1e-9)
close(P@gsub, g, 1e-9); assert norm(G@Gg-(G@Gg).T) > 1e-2
# failure of solvability: external force 0.01 on atom A along y; incomplete set (r1, r2)
gf = jac(lambda y: E(y)+0.01*y[1], x0); res_field = gf-B.T@Gm@B@gf
close(res_field, gf-Pi@gf, 1e-10); assert norm(res_field) > 1e-3
res_inc = gx-B[:2].T@ginv(B[:2]@B[:2].T)@B[:2]@gx; assert norm(res_inc) > 1e-2
dq = pstep(P, H0, g); free = -solve(H0, g); alt = P@free
model = lambda s: g@s+0.5*s@H0@s
# back-transformation: nearest point, second-order residual, Jacobian
qt = q0+dq; x1, log = back(x0, qt); q1 = qval(x1, co)
ls = least_squares(lambda z: qz(z)-qt, z0, jac=lambda z: jac(qz, z), xtol=1e-15, ftol=1e-15, gtol=1e-15)
close(q1, qz(ls.x), 1e-7)
coef = 0.5*dq@f2@dq/norm(df(q0)); t = 1e-3
small = n@(q0+t*dq-qval(back(x0, q0+t*dq)[0], co))/t**2
assert abs(small/coef-1) < 1e-2
B1 = bmat(x1, co); Pi1 = internal_projector(x1); Jin = ginv(B1.T@B1)@Kmat(x1, qt-q1)
close(jac(lambda y: gnmap(y, qt), x1), np.eye(9)-Pi1+Jin, 1e-8)
rate = np.abs(np.linalg.eigvals(Jin@Pi1)).max()
# Hessian: path derivatives and secant relation
Hx = jac(gcart, x0); Hq = Bp.T@(Hx-Kmat(x0, g))@Bp; HnoK = Bp.T@Hx@Bp
close(Hq, P@Ht_fun(q0)@P+Bp.T@Kmat(x0, gt-g)@Bp, 1e-7)
vd = dq/norm(dq)
for v in [P[:, 0], P[:, 1], P[:, 3], vd]:
    path = lambda s: back(x0, q0+s*v)[0]
    h = 1e-2; e = [E(path(k*h)) for k in (-2, -1, 0, 1, 2)]
    d1 = (8*(e[3]-e[1])-(e[4]-e[0]))/(12*h); d2 = (16*(e[1]+e[3])-e[0]-e[4]-30*e[2])/(12*h*h)
    close(d1, g@v, 1e-7); close(d2, v@Hq@v, 1e-6)
    dg = (gint(path(1e-3))-gint(path(-1e-3)))/2e-3
    close(P@dg, Hq@v, 1e-5); close(n@dg, -g@f2@v/norm(df(q0)), 1e-5)
assert abs(d2-vd@HnoK@vd) > 1e-4 and abs(d2-vd@Ht_fun(q0)@vd) > 1e-4 and abs(n@dg) > 1e-4
# projected BFGS
x, H, gk, hist = x0.copy(), H0.copy(), g.copy(), [(E(x0), norm(g))]
while norm(gk) > 1e-8:
    assert len(hist) < 25
    qk = qval(x, co); xn = back(x, qk+pstep(tools(bmat(x, co))[2], H, gk))[0]
    gn = gint(xn); s = qval(xn, co)-qk; y = gn-gk; assert s@y > 0
    H = H-np.outer(H@s, H@s)/(s@H@s)+np.outer(y, y)/(y@s)
    x, gk = xn, gn; hist.append((E(x), norm(gk)))
zmin = root(lambda z: jac(lambda w: Et(qz(w)), z), z0, tol=1e-12).x
qf = qval(x, co); close(qf, qz(zmin), 1e-6)
gtf = gt_fun(qf); nf = df(qf)/norm(df(qf)); Pf = tools(bmat(x, co))[2]
close(gtf, (nf@gtf)*nf, 1e-7); assert norm(gtf) > 1e-2
close(pstep(Pf, H0, gtf), 0, 1e-6); spur = -solve(H0, gtf); assert norm(spur) > 1e-2

show = lambda lab, v, p='.6f': print(lab, ' '.join(format(float(w), p) for w in np.atleast_1d(v)))
print(f"D={D} Eh a={a} 1/bohr r0={r0} bohr A={A} Eh rho={rho} bohr k={kth} Eh/rad^2 theta0={th0} rad")
print("order of q: r1 r2 r3 [bohr], theta [rad]; gradients Eh/bohr, Eh/rad")
show("H0 diagonal [Eh/bohr^2, Eh/rad^2]:", np.diag(H0), '.2f')
show("q0:", q0); show("x0 (xA yA xB yB xC yC) [bohr]:", x0[[0, 1, 3, 4, 6, 7]])
for i in range(4): show(f"B row {i+1} (xA yA xB yB xC yC):", B[i, [0, 1, 3, 4, 6, 7]])
for i in range(4): show(f"G row {i+1}:", G[i])
show("G eigenvalues:", np.abs(np.linalg.eigvalsh(G)))
show("grad f:", df(q0)); show("|grad f|:", norm(df(q0))); show("n:", n)
for i in range(4): show(f"P row {i+1}:", P[i])
show("g_x (xA yA xB yB xC yC) [Eh/bohr]:", gx[[0, 1, 3, 4, 6, 7]])
show("B g_x:", B@gx); show("gt:", gt); show("n.gt:", n@gt)
show("g = Gm B g_x:", g); show("g subset (r3 dropped):", gsub)
show("norms |g| |gt| |g subset|:", [norm(g), norm(gt), norm(gsub)])
show("residual |g_x-B^T g| field, incomplete [Eh/bohr]:", [norm(res_field), norm(res_inc)])
show("projected step dq:", dq); show("-H0^-1 g:", free); show("n.(-H0^-1 g):", n@free)
show("-P H0^-1 g:", alt); show("model dE, dq and -P H0^-1 g [Eh]:", [model(dq), model(alt)])
show("target q0+dq:", qt); show("realized q1:", q1)
show("|q_t-q1|, second-order estimate:", [norm(qt-q1), abs(coef)])
show("back-transformation |dx| [bohr]:", log[:6], '.2e'); show("linear rate (spectral radius):", rate, '.3e')
show("along v=dq/|dq|: dE/dt path, g.v:", [d1, g@vd])
show("d2E/dt2 path, v.Hq.v, without K, v.Ht.v:", [d2, vd@Hq@vd, vd@HnoK@vd, vd@Ht_fun(q0)@vd])
show("n.dg/dt along v:", n@dg)
for k in range(0, len(hist), 2):
    print(' | '.join(f"it {j} E={hist[j][0]:.9f} Eh |g|={hist[j][1]:.2e}" for j in range(k, min(k+2, len(hist)))))
show("q at minimum:", qf); show("gt at minimum:", gtf); show("n at minimum:", nf)
show("n.gt at minimum, |H0^-1 gt|:", [nf@gtf, norm(spur)])
ang = sc.physical_constants['Bohr radius'][0]*1e10; ev = sc.physical_constants['Hartree energy in eV'][0]
print(f"minimum: r1={qf[0]*ang:.5f} angstrom theta={np.degrees(qf[3]):.3f} deg")
print(f"energy lowering {hist[0][0]-hist[-1][0]:.6f} Eh = {(hist[0][0]-hist[-1][0])*ev:.4f} eV")
print("OK")
```

Output:

```
D=0.15 Eh a=1.0 1/bohr r0=2.0 bohr A=1.0 Eh rho=0.8 bohr k=0.15 Eh/rad^2 theta0=1.75 rad
order of q: r1 r2 r3 [bohr], theta [rad]; gradients Eh/bohr, Eh/rad
H0 diagonal [Eh/bohr^2, Eh/rad^2]: 0.30 0.30 0.05 0.15
q0: 2.200000 1.900000 2.948577 1.600000
x0 (xA yA xB yB xC yC) [bohr]: 2.200000 0.000000 0.000000 0.000000 -0.055479 1.899190
B row 1 (xA yA xB yB xC yC): 1.000000 0.000000 -1.000000 -0.000000 0.000000 0.000000
B row 2 (xA yA xB yB xC yC): 0.000000 0.000000 0.029200 -0.999574 -0.029200 0.999574
B row 3 (xA yA xB yB xC yC): 0.764938 -0.644104 0.000000 0.000000 -0.764938 0.644104
B row 4 (xA yA xB yB xC yC): 0.000000 -0.454545 0.526091 0.469914 -0.526091 -0.015368
G row 1: 2.000000 -0.029200 0.764938 -0.526091
G row 2: -0.029200 2.000000 0.666165 -0.454352
G row 3: 0.764938 0.666165 2.000000 0.685303
G row 4: -0.526091 -0.454352 0.685303 0.981211
G eigenvalues: 0.000000 1.952083 2.029128 3.000000
grad f: -4.510958 -3.928478 5.897155 -8.356435
|grad f|: 11.848550
n: -0.380718 -0.331558 0.497711 -0.705271
P row 1: 0.855054 -0.126230 0.189488 -0.268509
P row 2: -0.126230 0.890069 0.165020 -0.233838
P row 3: 0.189488 0.165020 0.752284 0.351021
P row 4: -0.268509 -0.233838 0.351021 0.502593
g_x (xA yA xB yB xC yC) [Eh/bohr]: 0.020543 0.030419 -0.057378 0.024282 0.036835 -0.054701
B g_x: 0.077922 -0.081700 -0.067288 -0.051141
gt: 0.044523 -0.034870 -0.031349 -0.022500
n.gt: -0.005124
g = Gm B g_x: 0.042573 -0.036568 -0.028799 -0.026114
g subset (r3 dropped): 0.020543 -0.055753 0.000000 -0.066922
norms |g| |gt| |g subset|: 0.068271 0.068463 0.089493
residual |g_x-B^T g| field, incomplete [Eh/bohr]: 0.008481 0.057415
projected step dq: -0.117209 0.143405 0.382237 0.265601
-H0^-1 g: -0.141909 0.121894 0.575975 0.174090
n.(-H0^-1 g): 0.177501
-P H0^-1 g: -0.074331 0.180746 0.487631 0.299276
model dE, dq and -P H0^-1 g [Eh]: -0.014089 -0.013241
target q0+dq: 2.082791 2.043405 3.330815 1.865601
realized q1: 2.086239 2.046818 3.326552 1.870828
|q_t-q1|, second-order estimate: 0.008309 0.006087
back-transformation |dx| [bohr]: 3.38e-01 2.09e-02 9.19e-05 2.69e-07 9.93e-10 3.66e-12
linear rate (spectral radius): 3.685e-03
along v=dq/|dq|: dE/dt path, g.v: -0.056248 -0.056248
d2E/dt2 path, v.Hq.v, without K, v.Ht.v: 0.106685 0.106685 0.101577 0.106436
n.dg/dt along v: -0.000129
it 0 E=0.033354490 Eh |g|=6.83e-02 | it 1 E=0.018068636 Eh |g|=9.23e-03
it 2 E=0.017865023 Eh |g|=1.14e-03 | it 3 E=0.017860938 Eh |g|=1.37e-04
it 4 E=0.017860874 Eh |g|=1.61e-05 | it 5 E=0.017860873 Eh |g|=4.24e-06
it 6 E=0.017860873 Eh |g|=1.25e-07 | it 7 E=0.017860873 Eh |g|=4.29e-09
q at minimum: 2.056217 2.056217 3.347153 1.901703
gt at minimum: 0.015503 0.015503 -0.019048 0.022755
n at minimum: -0.420186 -0.420186 0.516255 -0.616740
n.gt at minimum, |H0^-1 gt|: -0.036896 0.416514
minimum: r1=1.08810 angstrom theta=108.960 deg
energy lowering 0.015494 Eh = 0.4216 eV
OK
```
